# Rytov's dispersion relation for longitudinal phonons in a two-layer superlattice: a program that tests the result

```python
# Result under test: longitudinal waves normal to a two-layer superlattice obey
#   cos(q D) = cos(w t1) cos(w t2) - (Z1/Z2 + Z2/Z1)/2 sin(w t1) sin(w t2)
# w: angular frequency, q: Bloch wave number, D = d1 + d2: period,
# t = d/v: transit time, v = sqrt(C/rho): speed, Z = rho v: impedance,
# rho: density, C: longitudinal stiffness, d: thickness of a layer.
# Working units: nm, ps, g/cm3, GPa; then v is in nm/ps = km/s and
# Z is in 10^6 kg/(m2 s). A cell is ((rho1, C1, d1), (rho2, C2, d2)).
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy import constants as const

GHZ = 1000 / (2 * np.pi)      # rad/ps to GHz


def transit_times(cell):
    return [d * np.sqrt(rho / c) for rho, c, d in cell]


def impedances(cell):
    return [np.sqrt(rho * c) for rho, c, d in cell]


def bloch_cosine(w, cell, ratio=None):
    """Right-hand side of the dispersion relation."""
    t1, t2 = transit_times(cell)
    z1, z2 = impedances(cell)
    r = z1 / z2 if ratio is None else ratio
    return (np.cos(w * t1) * np.cos(w * t2)
            - 0.5 * (r + 1 / r) * np.sin(w * t1) * np.sin(w * t2))


def relation_roots(cell, phase, w_max):
    """All frequencies below w_max that the relation allows at q D = phase."""
    def f(w):
        return bloch_cosine(w, cell) - np.cos(phase)
    grid = np.linspace(1e-6, w_max, 40001)
    values = f(grid)
    hits = np.where(values[:-1] * values[1:] < 0)[0]
    return np.array([brentq(f, grid[i], grid[i + 1], xtol=1e-13)
                     for i in hits])


def shapes(x, p):
    """Polynomial shape functions on [-1, 1] and their derivatives."""
    x = np.asarray(x, dtype=float)
    leg = legvander(x, p).T
    val = np.vstack([(1 - x) / 2, (1 + x) / 2, leg[2:] - leg[:-2]])
    factor = (2 * np.arange(2, p + 1) - 1)[:, None]
    half = np.full_like(x, 0.5)
    der = np.vstack([-half, half, factor * leg[1:p]])
    return val, der


def variational_modes(cell, phase, p=22):
    """Modes from the energy integrals; only displacement is made continuous."""
    x, weight = leggauss(p + 2)
    val, der = shapes(x, p)
    stiff = np.zeros((2 * p, 2 * p), complex)
    mass = np.zeros((2 * p, 2 * p), complex)
    maps = []
    for i, (rho, c, d) in enumerate(cell):
        t = np.zeros((p + 1, 2 * p), complex)
        t[0, i] = 1
        t[1, 1 - i] = 1 if i == 0 else np.exp(1j * phase)
        start = 2 + i * (p - 1)
        t[2:, start:start + p - 1] = np.eye(p - 1)
        k_local = 2 * c / d * (der * weight) @ der.T
        m_local = rho * d / 2 * (val * weight) @ val.T
        stiff += t.conj().T @ k_local @ t
        mass += t.conj().T @ m_local @ t
        maps.append(t)
    w2, vectors = eigh(stiff, mass)
    return np.sqrt(np.clip(w2, 0, None)), vectors, maps


def variational_edges(cell, m):
    w = variational_modes(cell, np.pi * (m % 2))[0]
    return np.array([w[m - 1], w[m]])


def half_angle_edges(cell, m):
    """Edges of gap m from the factorized edge conditions."""
    t1, t2 = transit_times(cell)
    z1, z2 = impedances(cell)

    def factor(w, r):
        a, b = w * t1 / 2, w * t2 / 2
        if m % 2:
            return np.cos(a) * np.cos(b) - r * np.sin(a) * np.sin(b)
        return np.sin(a) * np.cos(b) + r * np.cos(a) * np.sin(b)
    low, high = (np.array([m - 0.5, m + 0.5]) * np.pi / (t1 + t2))
    return np.sort([brentq(factor, low, high, args=(r,), xtol=1e-13)
                    for r in (z1 / z2, z2 / z1)])


def contrast(cell):
    z1, z2 = impedances(cell)
    return abs(z1 - z2) / np.sqrt(z1 * z2)


def gap_sine(cell, m):
    t1, t2 = transit_times(cell)
    return abs(np.sin(m * np.pi * t1 / (t1 + t2)))


def weak_gap_width(cell, m):
    return 2 * contrast(cell) * gap_sine(cell, m) / sum(transit_times(cell))


def effective_speed(cell):
    period = sum(d for rho, c, d in cell)
    mean_rho = sum(rho * d for rho, c, d in cell) / period
    mean_compliance = sum(d / c for rho, c, d in cell) / period
    return 1 / np.sqrt(mean_rho * mean_compliance)


def integrated_period(w, cell):
    """Carry (displacement, stress) over one period by numerical integration."""
    state = np.eye(2)
    for rho, c, d in cell:
        a = np.array([[0, 1 / c], [-rho * w**2, 0]])
        sol = solve_ivp(lambda z, y: (a @ y.reshape(2, 2)).ravel(), (0, d),
                        state.ravel(), method="DOP853", rtol=1e-11, atol=1e-12)
        state = sol.y[:, -1].reshape(2, 2)
    return state


def chain_edges(rho, c, spacing, m):
    """Gap m of a chain of point masses, one per spacing, joined by springs."""
    n = len(rho)
    mass = rho * spacing
    dyn = np.zeros((n, n), complex)
    for i in range(n):
        j = (i + 1) % n
        spring = 2 / (spacing * (1 / c[i] + 1 / c[j]))
        hop = np.exp(1j * np.pi * (m % 2)) if j == 0 else 1
        dyn[i, i] += spring / mass[i]
        dyn[j, j] += spring / mass[j]
        link = -spring * hop / np.sqrt(mass[i] * mass[j])
        dyn[i, j] += link
        dyn[j, i] += np.conj(link)
    w = np.sqrt(np.clip(np.linalg.eigvalsh(dyn), 0, None))
    return np.array([w[m - 1], w[m]])


# Example: rough values in the GaAs/AlAs regime
monolayer, n1, n2 = 0.28, 20, 15
rho1, rho2, c1, c2 = 5.3, 3.8, 120.0, 120.0
example = ((rho1, c1, n1 * monolayer), (rho2, c2, n2 * monolayer))
strong = ((2.0, 50.0, 3.0), (9.0, 400.0, 5.0))
weaker = ((5.3, 120.0, 5.6), (4.9, 125.0, 4.2))

# Every root of the relation is a mode and every mode is a root
for cell in (example, strong):
    for phase in (0.3, 1.1, 2.4):
        modes = variational_modes(cell, phase)[0]
        roots = relation_roots(cell, phase, (modes[5] + modes[6]) / 2)
        assert len(roots) == 6
        assert np.allclose(roots, modes[:6], rtol=1e-7, atol=0)

# Stress comes out continuous; continuity of strain would give a wrong relation
order = 22
modes, vectors, maps = variational_modes(strong, 1.1, order)
slope_end = shapes([1.0], order)[1][:, 0]
slope_start = shapes([-1.0], order)[1][:, 0]
for k in range(3):
    strain1 = 2 / strong[0][2] * slope_end @ maps[0] @ vectors[:, k]
    strain2 = 2 / strong[1][2] * slope_start @ maps[1] @ vectors[:, k]
    assert abs(strong[0][1] * strain1 / (strong[1][1] * strain2) - 1) < 1e-5
speed_ratio = np.sqrt(strong[1][1] / strong[1][0] * strong[0][0] / strong[0][1])
wrong = bloch_cosine(modes[:6], strong, speed_ratio) - np.cos(1.1)
assert np.max(abs(wrong)) > 0.1

# Long waves
for cell in (example, strong):
    small = 0.02
    period = sum(layer[2] for layer in cell)
    slope = variational_modes(cell, small, 10)[0][0] * period / small
    assert abs(slope / effective_speed(cell) - 1) < 1e-4
strong_period = sum(layer[2] for layer in strong)
mean_slowness_speed = strong_period / sum(transit_times(strong))
assert abs(mean_slowness_speed / effective_speed(strong) - 1) > 0.1

# Band edges and weak-contrast widths
for cell in (example, weaker):
    for m in (1, 2, 3):
        edges = variational_edges(cell, m)
        assert np.allclose(edges, half_angle_edges(cell, m), rtol=1e-7, atol=0)
        error = weak_gap_width(cell, m) / (edges[1] - edges[0]) - 1
        assert abs(error) < 0.5 * contrast(cell)**2

# Equal impedances: no gap. Equal speeds, unequal impedances: a gap.
matched = ((4.0, 100.0, 3.0), (2.0, 200.0, 5.0))
same_speed = ((2.0, 50.0, 3.0), (4.0, 100.0, 5.0))
for m in (1, 2, 3):
    edges = variational_edges(matched, m)
    assert np.allclose(edges, m * np.pi / sum(transit_times(matched)), rtol=1e-6)
edges = variational_edges(same_speed, 1)
assert edges[1] / edges[0] > 1.1
# Equal transit times close the second gap in spite of the mismatch
equal_times = ((2.0, 50.0, 5.0), (9.0, 400.0, 20 / 3))
edges = variational_edges(equal_times, 2)
assert np.allclose(edges, np.pi, rtol=1e-6)
edges = variational_edges(equal_times, 1)
assert edges[1] / edges[0] > 1.1

# Bands and gaps by direct integration, with the decay at the Bragg frequency
t1, t2 = transit_times(example)
total_time = t1 + t2
decay = {}
for cell in (example, strong):
    for w in (0.4, 1.63, 2.9):
        trace = np.trace(integrated_period(w, cell))
        assert abs(trace / 2 - bloch_cosine(w, cell)) < 1e-7
    for m in (1, 2, 3):
        w_bragg = m * np.pi / sum(transit_times(cell))
        factors = np.linalg.eigvals(integrated_period(w_bragg, cell))
        kappa = 2 * np.arcsinh(contrast(cell) * gap_sine(cell, m) / 2)
        assert abs(-np.log(np.min(abs(factors))) - kappa) < 1e-6
        if cell is example:
            decay[m] = kappa

# Effects left out of the continuum model
def planes(refine=1):
    rho = np.repeat([rho1, rho2], [n1 * refine, n2 * refine])
    c = np.repeat([c1, c2], [n1 * refine, n2 * refine])
    return rho, c, monolayer / refine


gaps = {m: half_angle_edges(example, m) for m in (1, 2, 3)}
lattice = {m: chain_edges(*planes(), m) for m in (1, 2, 3)}
shift_coarse = lattice[1].mean() - gaps[1].mean()
shift_fine = chain_edges(*planes(2), 1).mean() - gaps[1].mean()
assert 3.8 < shift_coarse / shift_fine < 4.2

mixed_rho, mixed_c, spacing = planes()
for left, right in ((n1 - 1, n1), (n1 + n2 - 1, 0)):
    for arr in (mixed_rho, mixed_c):
        a, b = arr[left], arr[right]
        arr[left], arr[right] = (2 * a + b) / 3, (a + 2 * b) / 3
mixed = {m: chain_edges(mixed_rho, mixed_c, spacing, m) for m in (1, 3)}

thicker = ((rho1, c1, (n1 + 1) * monolayer), example[1])
temperature, warming, softening = 300.0, 100.0, 1e-4
soft = 1 - softening * warming
warm = tuple((rho, c * soft, d) for rho, c, d in example)
misfit, strain_response = 1.4e-3, 10.0
strained = (example[0], (rho2, c2 * (1 + misfit * strain_response),
                         example[1][2]))
gruneisen, heat_capacity = 1.0, 1.8e6      # heat capacity in J/(m3 K)
strength = gruneisen**2 * heat_capacity * temperature / (c1 * 1e9)
wt = np.logspace(-3, 3, 6001)
loss_bound = strength * np.max(wt / (1 + wt**2))


def centre_shift(cell):
    return (half_angle_edges(cell, 1).mean() - gaps[1].mean()) * GHZ


# Worked numbers
z1, z2 = impedances(example)
period = example[0][2] + example[1][2]
f_work = 100.0
w_work = f_work / GHZ
cos_work = bloch_cosine(w_work, example)
phase_work = np.arccos(cos_work)
print(f"Monolayer thickness: {monolayer:.2f} nm; counts {n1} and {n2}")
print(f"Densities: {rho1:.1f} and {rho2:.1f} g/cm3")
print(f"Stiffnesses: {c1:.0f} and {c2:.0f} GPa")
print(f"Thicknesses d1, d2: {example[0][2]:.2f}, {example[1][2]:.2f} nm")
print(f"Period D: {period:.2f} nm")
print(f"Speeds v1, v2: {np.sqrt(c1/rho1):.3f}, {np.sqrt(c2/rho2):.3f} km/s")
print(f"Impedances Z1, Z2: {z1:.2f}, {z2:.2f} 10^6 kg/(m2 s)")
print(f"Transit times t1, t2, sum: {t1:.4f}, {t2:.4f}, {total_time:.4f} ps")
print(f"Half-sum (Z1/Z2 + Z2/Z1)/2: {(z1/z2 + z2/z1)/2:.5f}")
print(f"Contrast epsilon: {contrast(example):.4f}")
print(f"Long-wave speed: {effective_speed(example):.3f} km/s")
print(f"Speed D/(t1+t2): {period/total_time:.3f} km/s")
print(f"Worked frequency: {f_work:.0f} GHz = {w_work:.4f} rad/ps")
print(f"Phases w t1, w t2: {w_work*t1:.4f}, {w_work*t2:.4f} rad")
print(f"cos(qD) there: {cos_work:.5f}; qD: {phase_work:.4f} rad")
print(f"q there: {phase_work/period:.5f} 1/nm")
print(f"w/(long-wave speed): {w_work/effective_speed(example):.5f} 1/nm")
quarter = relation_roots(example, np.pi / 2, 3.5 * np.pi / total_time)[:3]
print("Lowest three frequencies at qD = pi/2:",
      ", ".join(f"{w*GHZ:.1f}" for w in quarter), "GHz")
for m in (1, 2, 3):
    low, high = gaps[m] * GHZ
    print(f"Gap {m}: edges {low:.2f}, {high:.2f}; width {high-low:.2f} GHz")
    print(f"  Bragg frequency {m*np.pi/total_time*GHZ:.2f} GHz; "
          f"|sin| {gap_sine(example, m):.4f}")
    print(f"  weak-contrast width {weak_gap_width(example, m)*GHZ:.2f} GHz")
    print(f"  decay per period {decay[m]:.4f}; "
          f"amplitude 1/e length {period/decay[m]:.1f} nm")
centre = gaps[1].mean() * GHZ
energy = const.h * centre * 1e9 / const.e * 1000
print(f"Gap 1 centre: {centre:.2f} GHz = {energy:.3f} meV")
print("Effects left out (rough estimates):")
for m in (1, 2, 3):
    change = (lattice[m].mean() - gaps[m].mean()) * GHZ
    print(f"  chain, one mass per monolayer: gap {m} centre shifts {change:.2f} GHz")
for m in (1, 3):
    change = (np.ptp(mixed[m]) - np.ptp(lattice[m])) * GHZ
    print(f"  mixed interface planes: gap {m} width changes {change:.3f} GHz")
print(f"  layer 1 one monolayer thicker: gap 1 centre "
      f"{centre_shift(thicker):.2f} GHz")
print(f"  warming by {warming:.0f} K, softening {softening:.0e} per K: "
      f"{centre_shift(warm):.2f} GHz")
print(f"  misfit {misfit*100:.2f} %, stiffening alone at "
      f"{strain_response:.0f} x strain: {centre_shift(strained):.2f} GHz")
print(f"  damping inputs: Grueneisen {gruneisen:.0f}, heat capacity "
      f"{heat_capacity/1e6:.1f} MJ/(m3 K), {temperature:.0f} K")
print(f"  damping linewidth at gap 1, at most {loss_bound*centre:.2f} GHz")
thermal = const.k * temperature / const.h / 1e9
print(f"  thermal frequency kT/h at {temperature:.0f} K: {thermal:.0f} GHz")
print("PASS")
```

Printed output:

```
Monolayer thickness: 0.28 nm; counts 20 and 15
Densities: 5.3 and 3.8 g/cm3
Stiffnesses: 120 and 120 GPa
Thicknesses d1, d2: 5.60, 4.20 nm
Period D: 9.80 nm
Speeds v1, v2: 4.758, 5.620 km/s
Impedances Z1, Z2: 25.22, 21.35 10^6 kg/(m2 s)
Transit times t1, t2, sum: 1.1769, 0.7474, 1.9243 ps
Half-sum (Z1/Z2 + Z2/Z1)/2: 1.01387
Contrast epsilon: 0.1665
Long-wave speed: 5.076 km/s
Speed D/(t1+t2): 5.093 km/s
Worked frequency: 100 GHz = 0.6283 rad/ps
Phases w t1, w t2: 0.7395, 0.4696 rad
cos(qD) there: 0.34967; qD: 1.2136 rad
q there: 0.12383 1/nm
w/(long-wave speed): 0.12378 1/nm
Lowest three frequencies at qD = pi/2: 129.4, 390.0, 649.7 GHz
Gap 1: edges 246.85, 272.66; width 25.81 GHz
  Bragg frequency 259.84 GHz; |sin| 0.9392
  weak-contrast width 25.87 GHz
  decay per period 0.1563; amplitude 1/e length 62.7 nm
Gap 2: edges 510.94, 528.66; width 17.72 GHz
  Bragg frequency 519.67 GHz; |sin| 0.6451
  weak-contrast width 17.77 GHz
  decay per period 0.1074; amplitude 1/e length 91.3 nm
Gap 3: edges 772.59, 786.21; width 13.62 GHz
  Bragg frequency 779.51 GHz; |sin| 0.4960
  weak-contrast width 13.67 GHz
  decay per period 0.0826; amplitude 1/e length 118.7 nm
Gap 1 centre: 259.75 GHz = 1.074 meV
Effects left out (rough estimates):
  chain, one mass per monolayer: gap 1 centre shifts -0.09 GHz
  chain, one mass per monolayer: gap 2 centre shifts -0.71 GHz
  chain, one mass per monolayer: gap 3 centre shifts -2.40 GHz
  mixed interface planes: gap 1 width changes -0.270 GHz
  mixed interface planes: gap 3 width changes -1.287 GHz
  layer 1 one monolayer thicker: gap 1 centre -7.72 GHz
  warming by 100 K, softening 1e-04 per K: -1.30 GHz
  misfit 0.14 %, stiffening alone at 10 x strain: 0.71 GHz
  damping inputs: Grueneisen 1, heat capacity 1.8 MJ/(m3 K), 300 K
  damping linewidth at gap 1, at most 0.58 GHz
  thermal frequency kT/h at 300 K: 6251 GHz
PASS
```
